**Landau gauge on a periodic lattice: convergence and Gribov copies**

The program fixes Landau gauge for link angles θ = aA (atomic units) on a lattice with L^d sites, by one Fourier projection for noncompact fields and by maximizing S = Σ cos θ for compact ones. P is minus the lattice Laplacian, and M is minus the Hessian of S with respect to the gauge angles. It asserts that the projection agrees with a dense least-squares solution, that accelerated steps obey the ascent bound on random rough fields, and that the spectrum of P⁻¹M lies between the extreme link cosines for an L = 4 photon field. For smooth photon fields from L = 4 to 12, started close to a maximum (projected, then disturbed by random gauge angles of rms 0.2 rad), plain ascent needs 117 to 706 steps, while the accelerated iteration needs 5 or 6. From uniformly random gauge angles the accelerated iteration takes longer, with a median of 30 steps for the L = 6 photon field. The program also asserts the number of constant-link vacuum maxima in two dimensions at L = 8 and 9, and constructs a second maximum of a fluctuating photon field with the same plaquette phases. Random restarts found a single value of S in both cases tried, so they did not reveal the winding copies.

## Program and output

```python
# Landau gauge on a periodic lattice with L^d sites.
# Result under test: a noncompact field is fixed by one Fourier projection;
# compact links exp(i theta) need iterative maximization of S = sum cos(theta),
# whose Fourier-accelerated form avoids the L^2 slowing for smooth fields
# started near a maximum,
# and S has several maxima on one gauge orbit (Gribov copies).
# theta[mu, x]: link angle = a*A_mu in atomic units; alpha[x]: gauge angle;
# gauge change: theta -> theta + forward(alpha); P: minus lattice Laplacian;
# M: minus the Hessian of S with respect to alpha.
from functools import lru_cache
import numpy as np
from scipy import constants as const

rng = np.random.default_rng(7)


def forward(alpha):
    return np.stack([np.roll(alpha, -1, m) - alpha for m in range(alpha.ndim)])


def divergence(field):
    return sum(field[m] - np.roll(field[m], 1, m) for m in range(len(field)))


@lru_cache(maxsize=None)
def inverse_symbol(shape):
    total = np.zeros(shape)
    for m, size in enumerate(shape):
        form = [1] * len(shape)
        form[m] = size
        total = total + (4*np.sin(np.pi*np.arange(size)/size)**2).reshape(form)
    total.flat[0] = 1.0
    inverse = 1/total
    inverse.flat[0] = 0.0
    return inverse


def solve_laplace(source):
    return np.fft.ifftn(np.fft.fftn(source)*inverse_symbol(source.shape)).real


def project(field):
    return field + forward(solve_laplace(divergence(field)))


def sample_photon(L, d, coupling):
    noise = rng.normal(size=(d,) + (L,)*d)
    root = np.sqrt(coupling*inverse_symbol((L,)*d))
    field = np.stack([np.fft.ifftn(np.fft.fftn(w)*root).real for w in noise])
    return project(field)


def plaquettes(theta):
    d = len(theta)
    return np.stack([theta[m] + np.roll(theta[n], -1, m)
                     - np.roll(theta[m], -1, n) - theta[n]
                     for m in range(d) for n in range(m + 1, d)])


def rms(values):
    return float(np.sqrt(np.mean(values**2)))


def fix_compact(theta, accelerated=True, tol=1e-8, cap=5000):
    history = []
    for _ in range(cap):
        gradient = divergence(np.sin(theta))
        history.append(rms(gradient))
        if history[-1] < tol:
            break
        step = solve_laplace(gradient) if accelerated else gradient/(4*len(theta))
        theta = theta + forward(step)
    return theta, np.array(history)


def minus_hessian(theta, h=1e-4):
    # central differences of the gradient, one site at a time
    shape = theta.shape[1:]
    size = int(np.prod(shape))
    matrix = np.zeros((size, size))
    for j in range(size):
        unit = np.zeros(size)
        unit[j] = h
        shift = forward(unit.reshape(shape))
        change = divergence(np.sin(theta + shift) - np.sin(theta - shift))
        matrix[:, j] = -change.ravel()/(2*h)
    return (matrix + matrix.T)/2


def lowest_mode(theta):
    # lowest eigenvalue of M outside the constant gauge angle
    matrix = minus_hessian(theta)
    return float(np.linalg.eigvalsh(matrix + 20.0/len(matrix))[0])


# ---------- physical scale and the sampled photon field ----------
spacing = 1.0  # angstrom
bohr = const.physical_constants["Bohr radius"][0]/const.angstrom
energy_unit = const.hbar*const.c/(spacing*const.angstrom*const.e)
coupling = 4*np.pi*const.fine_structure
print(f"lattice spacing: {spacing:.3f} angstrom = {spacing/bohr:.4f} bohr")
print(f"hbar c / a: {energy_unit:.2f} eV")
print(f"coupling 4 pi / c in atomic units: {coupling:.6f}")

photon = sample_photon(8, 4, coupling)
volume = 8**4
expected_rms = np.sqrt(coupling*0.75*inverse_symbol((8,)*4).sum()/volume)
action_ratio = (np.sum(plaquettes(photon)**2)/(2*coupling))/(1.5*(volume - 1))
assert abs(rms(photon)/expected_rms - 1) < 0.05
assert abs(action_ratio - 1) < 0.06
print(f"L=8 rms link angle: sample {rms(photon):.5f}, mode sum {expected_rms:.5f} rad")
print(f"L=8 rms link energy hbar c theta/a (sample): {rms(photon)*energy_unit:.2f} eV")
print(f"L=8 action / equipartition value: {action_ratio:.4f}")

# ---------- noncompact field: one projection against least squares ----------
raw = rng.normal(size=(4, 4, 4, 4, 4))
projected = project(raw)
columns = []
for j in range(256):
    unit = np.zeros(256)
    unit[j] = 1.0
    columns.append(forward(unit.reshape((4,)*4)).ravel())
incidence = np.array(columns).T
best_alpha = np.linalg.lstsq(incidence, -raw.ravel(), rcond=None)[0]
least_squares = (raw.ravel() + incidence @ best_alpha).reshape(raw.shape)
assert np.max(np.abs(projected - least_squares)) < 1e-10
assert np.max(np.abs(divergence(projected))) < 1e-11
assert np.max(np.abs(plaquettes(projected) - plaquettes(raw))) < 1e-11
assert np.allclose(projected.mean(axis=(1, 2, 3, 4)), raw.mean(axis=(1, 2, 3, 4)))
print(f"noncompact L=4 rms divergence: before {rms(divergence(raw)):.4f}, "
      f"after {rms(divergence(projected)):.1e}")

full = rms(divergence(np.sin(photon)))
half = rms(divergence(np.sin(photon/2)))
assert abs(full/half - 8) < 0.1
print(f"compact residual left by the projection, L=8: {full:.3e}")
print(f"its ratio when the field is halved: {full/half:.4f}")

# ---------- guaranteed ascent for step factor between 0 and 2 ----------
for factor in (0.5, 1.0, 1.5, 1.9):
    for _ in range(10):
        rough = rng.uniform(-np.pi, np.pi, size=(2, 12, 12))
        gradient = divergence(np.sin(rough))
        direction = solve_laplace(gradient)
        gain = np.sum(np.cos(rough + factor*forward(direction)) - np.cos(rough))
        bound = factor*(1 - factor/2)*np.sum(gradient*direction)
        assert gain >= bound - 1e-10
fixed8, _ = fix_compact(photon)
near = fixed8 + forward(1e-3*rng.normal(size=(8,)*4))
direction = solve_laplace(divergence(np.sin(near)))
overshoot = np.sum(np.cos(near + 2.5*forward(direction)) - np.cos(near))
assert overshoot < 0
print(f"change of S for step factor 2.5 near a maximum: {overshoot:.3e}")

# ---------- convergence against volume ----------
sizes = (4, 6, 8, 12)
plain_times, fast_counts, smooth_fields = [], [], {}
print("smooth field, rms gradient below 1e-8; tau = plain relaxation time in steps")
for L in sizes:
    field = photon if L == 8 else sample_photon(L, 4, coupling)
    start = field + forward(0.2*rng.normal(size=(L,)*4))
    plain, plain_history = fix_compact(start, accelerated=False)
    fast, fast_history = fix_compact(start)
    assert plain_history[-1] < 1e-8 and fast_history[-1] < 1e-8
    assert abs(np.cos(plain).mean() - np.cos(fast).mean()) < 1e-10
    log_rate = np.log(plain_history[-1]/plain_history[-11])/10
    predicted = np.log(1 - np.sin(np.pi/L)**2/4)
    assert abs(log_rate/predicted - 1) < 0.04
    plain_times.append(-1/log_rate)
    fast_counts.append(len(fast_history) - 1)
    smooth_fields[L] = fast
    print(f"L={L} edge {L*spacing:.0f} angstrom: plain {len(plain_history)-1}, "
          f"accelerated {fast_counts[-1]} steps; tau {-1/log_rate:.2f}, "
          f"free theory {-1/predicted:.2f}; min cos {np.cos(fast).min():.4f}")
exponent = np.log(plain_times[3]/plain_times[2])/np.log(12/8)
assert 1.8 < exponent < 2.1
assert max(fast_counts) - min(fast_counts) <= 3
print(f"exponent of tau against L, from L=8 to 12: {exponent:.3f}")

# ---------- spectrum that controls the accelerated iteration ----------
base = smooth_fields[4]
weights, vectors = np.linalg.eigh(minus_hessian(np.zeros_like(base)))
scaled = vectors[:, 1:]/np.sqrt(weights[1:])
spectrum = np.linalg.eigvalsh(scaled.T @ minus_hessian(base) @ scaled)
cosines = np.cos(base)
assert cosines.min() - 1e-6 <= spectrum[0] and spectrum[-1] <= cosines.max() + 1e-6
local_factor = np.max(np.abs(1 - spectrum))
base, _ = fix_compact(base, tol=1e-13, cap=30)
trial = base + forward(1e-5*rng.normal(size=(4,)*4))
norms = []
for _ in range(4):
    gradient = divergence(np.sin(trial))
    direction = solve_laplace(gradient)
    norms.append(np.sqrt(np.sum(gradient*direction)))
    trial = trial + forward(direction)
ratios = np.array(norms[1:])/np.array(norms[:-1])
assert np.all(ratios <= local_factor*1.01)
print(f"L=4 spectrum of P^-1 M: {spectrum[0]:.5f} to {spectrum[-1]:.5f}")
print(f"L=4 error factor: spectral {local_factor:.5f}, "
      f"largest observed {ratios.max():.5f}, cosine bound {1-cosines.min():.5f}")

# ---------- rougher fields ----------
for L, smooth_count in zip(sizes[:3], fast_counts[:3]):
    field = 4*sample_photon(L, 4, coupling)
    start = field + forward(0.2*rng.normal(size=(L,)*4))
    rough, history = fix_compact(start, cap=1500)
    assert history[-1] < 1e-8 and len(history) - 1 > smooth_count
    print(f"fourfold field, L={L}: accelerated {len(history)-1} steps, "
          f"rms angle {rms(field):.4f} rad, min cos {np.cos(rough).min():.4f}")

# ---------- exact copies of the vacuum ----------
L = 12
momentum = 4*np.sin(np.pi*np.arange(L)/L)**2
for winding in range(5):
    alpha = np.broadcast_to((2*np.pi*winding*np.arange(L)/L)[:, None], (L, L))
    links = np.zeros((2, L, L))
    links[0] = 2*np.pi*winding/L
    assert np.allclose(np.exp(1j*forward(alpha)), np.exp(1j*links))
    assert rms(divergence(np.sin(links))) < 1e-12
    eigenvalues = np.cos(2*np.pi*winding/L)*momentum[:, None] + momentum[None, :]
    formula = np.min(eigenvalues.ravel()[1:])
    lowest = lowest_mode(links)
    assert abs(lowest - formula) < 1e-6
    print(f"2D vacuum L=12 winding {winding}: S/(dV) {np.cos(links).mean():.5f}, "
          f"lowest M eigenvalue {round(lowest, 5) + 0.0:.5f}")
for L in (8, 9):
    found = 0
    for first in range(L):
        for second in range(L):
            links = np.zeros((2, L, L))
            links[0], links[1] = 2*np.pi*first/L, 2*np.pi*second/L
            found += lowest_mode(links) > 1e-6
    assert found == (2*int(np.ceil(L/4)) - 1)**2
    print(f"2D vacuum L={L}: constant-link maxima found {found}")

# ---------- winding copy of the photon field ----------
wound = fixed8.copy()
wound[0] += 2*np.pi/8
copy8, copy_history = fix_compact(wound)
value0, value1 = np.cos(fixed8).mean(), np.cos(copy8).mean()
estimate = (1 - np.cos(2*np.pi/8))/4
assert copy_history[-1] < 1e-8 and np.cos(copy8).min() > 0
assert np.allclose(np.exp(1j*plaquettes(copy8)), np.exp(1j*plaquettes(fixed8)))
assert abs(value0 - value1 - estimate) < 0.002
print(f"4D photon L=8: S/(dV) {value0:.6f}, winding copy {value1:.6f}")
print(f"difference {value0-value1:.6f}, vacuum estimate {estimate:.6f}; "
      f"copy took {len(copy_history)-1} steps, min cos {np.cos(copy8).min():.4f}")

# ---------- random starts on one gauge orbit ----------
for L, d, strength, starts, cap in ((12, 2, 0.1, 30, 1000), (6, 4, coupling, 10, 800)):
    field = sample_photon(L, d, strength)
    reference, _ = fix_compact(field)
    results, steps = [], []
    for _ in range(starts):
        start = field + forward(rng.uniform(-np.pi, np.pi, size=(L,)*d))
        end, history = fix_compact(start, cap=cap)
        if history[-1] < 1e-8:
            results.append((float(np.cos(end).mean()), end))
            steps.append(len(history) - 1)
    assert results
    results.sort(key=lambda item: item[0])
    distinct = [results[0]]
    for item in results[1:]:
        if item[0] - distinct[-1][0] > 1e-8:
            distinct.append(item)
    print(f"{d}D L={L} random starts: {starts}, converged {len(results)}, "
          f"distinct S values {len(distinct)}, median steps {np.median(steps):.0f}")
    print(f"  S/(dV) lowest {results[0][0]:.6f}, highest {results[-1][0]:.6f}, "
          f"from projected start {np.cos(reference).mean():.6f}")
    if d == 2:
        lowest_values = [lowest_mode(item[1]) for item in distinct]
        assert min(lowest_values) > 1e-6
        print(f"  smallest M eigenvalue among these maxima: {min(lowest_values):.5f}")

print("all tests passed")
```

Printed output:

```
lattice spacing: 1.000 angstrom = 1.8897 bohr
hbar c / a: 1973.27 eV
coupling 4 pi / c in atomic units: 0.091701
L=8 rms link angle: sample 0.10231, mode sum 0.10251 rad
L=8 rms link energy hbar c theta/a (sample): 201.89 eV
L=8 action / equipartition value: 0.9922
noncompact L=4 rms divergence: before 2.6936, after 6.4e-16
compact residual left by the projection, L=8: 1.206e-03
its ratio when the field is halved: 7.9694
change of S for step factor 2.5 near a maximum: -2.004e-02
smooth field, rms gradient below 1e-8; tau = plain relaxation time in steps
L=4 edge 4 angstrom: plain 117, accelerated 5 steps; tau 7.53, free theory 7.49; min cos 0.8716
L=6 edge 6 angstrom: plain 228, accelerated 6 steps; tau 15.58, free theory 15.49; min cos 0.9212
L=8 edge 8 angstrom: plain 359, accelerated 5 steps; tau 26.95, free theory 26.81; min cos 0.9216
L=12 edge 12 angstrom: plain 706, accelerated 5 steps; tau 59.53, free theory 59.21; min cos 0.8837
exponent of tau against L, from L=8 to 12: 1.954
L=4 spectrum of P^-1 M: 0.96013 to 0.99946
L=4 error factor: spectral 0.03987, largest observed 0.02683, cosine bound 0.12837
fourfold field, L=4: accelerated 17 steps, rms angle 0.3959 rad, min cos -0.0273
fourfold field, L=6: accelerated 16 steps, rms angle 0.3975 rad, min cos -0.0317
fourfold field, L=8: accelerated 15 steps, rms angle 0.4060 rad, min cos -0.2463
2D vacuum L=12 winding 0: S/(dV) 1.00000, lowest M eigenvalue 0.26795
2D vacuum L=12 winding 1: S/(dV) 0.93301, lowest M eigenvalue 0.23205
2D vacuum L=12 winding 2: S/(dV) 0.75000, lowest M eigenvalue 0.13397
2D vacuum L=12 winding 3: S/(dV) 0.50000, lowest M eigenvalue 0.00000
2D vacuum L=12 winding 4: S/(dV) 0.25000, lowest M eigenvalue -2.00000
2D vacuum L=8: constant-link maxima found 9
2D vacuum L=9: constant-link maxima found 25
4D photon L=8: S/(dV) 0.994780, winding copy 0.921968
difference 0.072811, vacuum estimate 0.073223; copy took 11 steps, min cos 0.3213
2D L=12 random starts: 30, converged 30, distinct S values 1, median steps 47
  S/(dV) lowest 0.989110, highest 0.989110, from projected start 0.989110
  smallest M eigenvalue among these maxima: 0.26430
4D L=6 random starts: 10, converged 10, distinct S values 1, median steps 30
  S/(dV) lowest 0.994924, highest 0.994924, from projected start 0.994924
all tests passed
```
